Dear colleague,

The aerial image of your KrF contact layer is determined by its values on an unbounded square grid of spacing below $\lambda/(4\,\mathrm{NA})$, whatever source and mask you choose. With $\lambda$ = 248 nm and NA = 0.6, this limit is 103.3 nm. I will give you the general argument first. Then I will solve a hole array whose whole image consists of five numbers, so that you can follow the reconstruction by hand and see why the limit cannot be raised.

All lengths refer to the wafer side. The position in the image plane is $\mathbf r=(x,y)$, and spatial frequencies are counted in cycles per unit length. The light is a monochromatic scalar wave. The lens is linear and shift invariant: it multiplies a plane wave $e^{2\pi i\,\mathbf f\cdot\mathbf r}$ by a pupil function $P(\mathbf f)$, with
\begin{equation}
P(\mathbf f)=0\quad\text{for}\quad |\mathbf f|>f_c=\frac{\mathrm{NA}}{\lambda}.
\label{eq:pupil}
\end{equation}
The rim belongs to the pupil. Inside, $P$ may be any bounded complex function, so defocus and aberrations are included. The source consists of mutually incoherent points. Each lights the mask with a plane wave of transverse frequency $\mathbf s$ and has a weight $J(\mathbf s)\ge0$, where $\int J\,d^2s=1$. I take the image to be bounded and allow delta functions in the spectra, which admits periodic masks.

Let $U_{\mathbf s}(\mathbf f)$ be the spectrum that leaves the mask for one source point, and let $G_{\mathbf s}=PU_{\mathbf s}$ be the spectrum behind the lens. Fields add for one source point, and intensities add for different ones:
\begin{equation}
E_{\mathbf s}(\mathbf r)=\int G_{\mathbf s}(\mathbf f)\,e^{2\pi i\,\mathbf f\cdot\mathbf r}\,d^2f,
\qquad
I(\mathbf r)=\int J(\mathbf s)\,|E_{\mathbf s}(\mathbf r)|^2\,d^2s .
\label{eq:image}
\end{equation}
By the convolution theorem, the spectrum of the intensity is
\begin{equation}
\tilde I(\mathbf q)=\int I(\mathbf r)\,e^{-2\pi i\,\mathbf q\cdot\mathbf r}\,d^2r
=\int d^2s\,J(\mathbf s)\int d^2f\;G_{\mathbf s}(\mathbf f+\mathbf q)\,G_{\mathbf s}^*(\mathbf f).
\label{eq:spectrum}
\end{equation}
The integrand vanishes unless both $\mathbf f$ and $\mathbf f+\mathbf q$ lie in the pupil. Two points of a disc are at most one diameter apart, so
\begin{equation}
\tilde I(\mathbf q)=0\quad\text{for}\quad|\mathbf q|>2f_c=\frac{2\,\mathrm{NA}}{\lambda}.
\label{eq:band}
\end{equation}
The argument used no property of $J$ or $U_{\mathbf s}$. It therefore covers every source shape and every mask, including phase-shifting masks and masks whose diffraction depends on the angle of incidence. For your lens $f_c$ = 2.42 $\mu$m$^{-1}$, and the band ends at 4.84 $\mu$m$^{-1}$.

Now sample the image at the points $(j\Delta,k\Delta)$, for all integers $j$ and $k$, and call the noise-free values $I_{jk}$. Poisson's summation formula gives
\begin{equation}
\sum_{j,k}I_{jk}\,e^{-2\pi i\Delta(jq_x+kq_y)}
=\frac1{\Delta^2}\sum_{m,n}\tilde I\Bigl(q_x-\frac m\Delta,\;q_y-\frac n\Delta\Bigr).
\label{eq:poisson}
\end{equation}
The right side consists of copies of the spectrum, each confined to a disc of radius $2f_c$, with neighbouring centres $1/\Delta$ apart. The discs neither overlap nor touch if $1/\Delta>4f_c$, that is, if
\begin{equation}
\Delta<\frac{\lambda}{4\,\mathrm{NA}} .
\label{eq:nyquist}
\end{equation}
The samples then fix the left side, the left side fixes the central copy, and the central copy fixes the image. If $I$ has a finite integral over the plane, cutting out the square $|q_x|,|q_y|<1/(2\Delta)$ and transforming back gives the explicit form
\begin{equation}
I(x,y)=\sum_{j,k}I_{jk}\,\mathrm{sinc}\Bigl(\frac x\Delta-j\Bigr)\,\mathrm{sinc}\Bigl(\frac y\Delta-k\Bigr),
\qquad \mathrm{sinc}\,z=\frac{\sin\pi z}{\pi z}.
\label{eq:sinc}
\end{equation}

A single plane wave has uniform intensity, so the smallest model with any image has two waves per source point. A dense contact array supplies it. Take square holes of side $w$ on a square lattice of pitch $p>w$, with one hole centred at $(x_0,y_0)$. The mask is thin: it multiplies the incident wave by 1 in the holes and by 0 elsewhere. With $\kappa=2\pi/p$, its transmission is the Fourier series $\sum t_{mn}e^{i\kappa(mx+ny)}$, and integration over one hole gives
\begin{equation}
t_{mn}=a_ma_n\,e^{-i\kappa(mx_0+ny_0)},\qquad
a_0=\frac wp,\qquad a_m=\frac{\sin(\pi mw/p)}{\pi m}\quad(m\ne0).
\label{eq:mask}
\end{equation}
The order $(m,n)$ arrives in the pupil at $\mathbf s+(m,n)/p$. Moving the source point slides this lattice of orders across the pupil without changing their separations.

Choose the pitch so that the pupil diameter reaches across a side of the lattice cell but falls short of its diagonal, $1/p\le2f_c<\sqrt2/p$. Equivalently,
\begin{equation}
\frac{\lambda}{2\,\mathrm{NA}}\le p<\frac{\lambda}{\sqrt2\,\mathrm{NA}} ,
\label{eq:window}
\end{equation}
which for your lens runs from 206.7 nm to 292.3 nm. Two orders that pass together must now be nearest neighbours. Nearest neighbours have opposite parity of $m+n$, and among any three orders two have the same parity. Hence at most two orders pass, wherever the source point lies.

Two waves of amplitudes $g_1$ and $g_2$, the second one step further along $x$ in the lattice of orders, give the intensity $|g_1|^2+|g_2|^2+2\,\mathrm{Re}(g_1^*g_2e^{i\kappa x})$. A pair along $y$ gives the same with $y$ in place of $x$. Adding these over any source, with any pupil phase, leaves
\begin{equation}
I(x,y)=C+A_x\cos\kappa x+B_x\sin\kappa x+A_y\cos\kappa y+B_y\sin\kappa y .
\label{eq:five}
\end{equation}
These are the five numbers. Their frequencies, $(0,0)$, $(\pm1/p,0)$ and $(0,\pm1/p)$, are the five points of the reciprocal lattice that lie within the band (\ref{eq:band}). Counting waves has thus reproduced the general band limit for this array.

To obtain the coefficients in closed form, set $P=1$ in the pupil, and let the source lie within $|\mathbf s|\le f_c$ and be unchanged by a quarter turn. The zeroth order then passes for every source point. Its partner, if it has one, is one of the four orders $(\pm1,0)$ and $(0,\pm1)$. By symmetry each of these passes for the same fraction $\mu$ of the source weight. No source point passes two of them, so $\mu\le1/4$. A point with the partner $(\pm1,0)$ contributes
\begin{equation}
\bigl|a_0^2+a_0a_1e^{\pm i\kappa(x-x_0)}\bigr|^2
=a_0^4+a_0^2a_1^2+2a_0^3a_1\cos\kappa(x-x_0),
\label{eq:pair}
\end{equation}
and a point with the partner $(0,\pm1)$ contributes the same fringe along $y$. The remaining weight $1-4\mu$ contributes the uniform intensity $a_0^4$. The sum is
\begin{equation}
I=C+M\bigl[\cos\kappa(x-x_0)+\cos\kappa(y-y_0)\bigr],
\label{eq:closed}
\end{equation}
with
\begin{equation}
C=a_0^4+4\mu\,a_0^2a_1^2,\qquad M=4\mu\,a_0^3a_1 .
\label{eq:CM}
\end{equation}
Comparison with (\ref{eq:five}) gives $A_x+iB_x=Me^{i\kappa x_0}$ and $A_y+iB_y=Me^{i\kappa y_0}$. The intensity is in units of the open-field value, since $w=p$ gives $I=1$. It is largest, $C+2M$, at the hole centres and smallest, $C-2M$, midway between diagonal neighbours. The contrast, defined as the difference of these values over their sum, is $2M/C$.

The shape of the source enters through the single number $\mu$. Consider two sources, and write $u=\lambda/(2p\,\mathrm{NA})$. The first has four equal point poles at $(\pm1/(2p),0)$ and $(0,\pm1/(2p))$, that is, at the fraction $u$ of the pupil radius. Each pole places the zeroth order and one first order symmetrically about the axis, so $\mu=1/4$. The second is a uniform disc that fills the pupil. Its $\mu$ is the overlap of two discs of radius $f_c$ with centres $1/p$ apart, divided by the area of one:
\begin{equation}
\mu_{\rm disc}=\frac{4}{\pi f_c^2}\int_{1/(2p)}^{f_c}\sqrt{f_c^2-f^2}\,df
=\frac2\pi\Bigl(\arccos u-u\sqrt{1-u^2}\Bigr).
\label{eq:disc}
\end{equation}

For numbers I assume a model array with $p$ = 280 nm and $w$ = 160 nm, which satisfies (\ref{eq:window}). The intensities below are those of this model. Here $u$ = 0.738, $a_0$ = 0.571 and $a_1$ = 0.310, and the two sources give
\begin{center}
\begin{tabular}{lcccccc}
source & $\mu$ & $C$ & $M$ & maximum & minimum & contrast\\
\hline
four poles & 1/4 & 0.1381 & 0.0579 & 0.2539 & 0.0223 & 0.839\\
full disc & 0.154 & 0.1260 & 0.0358 & 0.1976 & 0.0545 & 0.568
\end{tabular}
\end{center}
The two images differ in contrast and contain the same frequencies. Their fringe frequency, $1/p$ = 3.57 $\mu$m$^{-1}$, exceeds $f_c$, because it is the difference of two field frequencies on opposite sides of the pupil. The mask also has a diagonal harmonic, with $|t_{11}|$ = 0.0963. Its frequency, $\sqrt2/p$ = 5.05 $\mu$m$^{-1}$, exceeds $2f_c$, and it is absent from both images.

Now read the image three times per pitch in each direction. The spacing is $\Delta=p/3$ = 93.3 nm, which satisfies (\ref{eq:nyquist}). By periodicity, the nine values with $j,k=0,1,2$ supply the samples of the whole plane. Take the four-pole source and assume that the hole is displaced from the grid origin by $x_0$ = 30 nm and $y_0$ = 50 nm. Equation (\ref{eq:closed}) gives these values of $I_{jk}$:
\begin{center}
\begin{tabular}{lccc}
 & $j=0$ & $j=1$ & $j=2$\\
\hline
$k=0$ & 0.2085 & 0.1718 & 0.1093\\
$k=1$ & 0.2160 & 0.1793 & 0.1168\\
$k=2$ & 0.1256 & 0.0890 & 0.0264
\end{tabular}
\end{center}

Suppose you were handed this table and the pitch, and nothing about the source, the hole size or the displacement. Form the column means $R_j=\frac13\sum_kI_{jk}$. A sine or cosine sums to zero over three equally spaced phases, so the terms in $y$ drop out of (\ref{eq:five}) and leave
\begin{equation}
R_j=C+A_x\cos\frac{2\pi j}3+B_x\sin\frac{2\pi j}3 .
\label{eq:means}
\end{equation}
These three equations have the unique solution
\begin{equation}
C=\frac{R_0+R_1+R_2}3,\qquad
A_x=\frac{2R_0-R_1-R_2}3,\qquad
B_x=\frac{R_1-R_2}{\sqrt3}.
\label{eq:invert}
\end{equation}
The row means give $A_y$ and $B_y$ in the same way. From the unrounded samples you obtain $C$ = 0.1381, $A_x$ = 0.0453, $B_x$ = 0.0361, $A_y$ = 0.0251 and $B_y$ = 0.0522. The modulus of $A_x+iB_x$ returns $M$ = 0.0579, and the phases of the two complex amplitudes return $x_0$ = 30 nm and $y_0$ = 50 nm. The reconstructed peak is 0.2539, as in the first table, although no sample lies on it and the largest reading is 0.2160.

Nine readings for five unknowns leave four constraints. Because (\ref{eq:five}) is a function of $x$ plus a function of $y$, they are
\begin{equation}
I_{jk}-I_{j0}-I_{0k}+I_{00}=0,\qquad j,k=1,2 .
\label{eq:null}
\end{equation}
A three-by-three grid distinguishes the nine harmonics with $m,n=-1,0,1$. The constraints say that the four diagonal ones, which lie outside the circular band, have zero amplitude. They follow from (\ref{eq:five}), so they hold for this array under any source and any aberration.

Next read the image twice per pitch. The spacing $\Delta=p/2$ = 140 nm violates (\ref{eq:nyquist}). Both sines in (\ref{eq:five}) vanish at every grid point, and
\begin{equation}
I_{jk}=C+(-1)^jA_x+(-1)^kA_y .
\label{eq:alias}
\end{equation}
The coefficients $B_x$ and $B_y$ are lost. In the language of (\ref{eq:poisson}), a shift by $1/\Delta=2/p$ has put the frequency $-1/p$ on top of $+1/p$. Two arrays displaced by $+x_0$ and $-x_0$ now give identical samples over the entire plane, while their images differ by
\begin{equation}
I_{+x_0}-I_{-x_0}=2M\sin\kappa x_0\,\sin\kappa x .
\label{eq:difference}
\end{equation}
In our example this difference has the amplitude 0.0722, and the two hole patterns lie 60 nm apart. With $x_0=y_0=p/4$, every sample equals $C$, and you could not tell the array from uniform illumination.

The same model shows that neither general bound can be improved. Reduce the pitch at fixed $w/p$, and move the four poles outward so that they stay at the distance $1/(2p)$ from the axis. Then $a_0$, $a_1$ and $\mu=1/4$ are unchanged, and so are $C$ and $M$. At $p=\lambda/(2\,\mathrm{NA})$ the two waves of each pole sit at opposite ends of a pupil diameter. The image has the frequency $2\,\mathrm{NA}/\lambda$ with undiminished contrast, so the bound (\ref{eq:band}) is attained. The ambiguous grid of (\ref{eq:alias}) then has the spacing $p/2=\lambda/(4\,\mathrm{NA})$, which is why (\ref{eq:nyquist}) must be a strict inequality. The full disc behaves differently, since (\ref{eq:disc}) makes its modulation fall to zero as $u\to1$. At any smaller pitch no two orders pass together, and the image is uniform for every source.

We can now compare the two counts. For a grid with $N$ samples per pitch, the general condition (\ref{eq:nyquist}) reads
\begin{equation}
N>\frac{4p\,\mathrm{NA}}{\lambda}.
\label{eq:count}
\end{equation}
For our array the right side is 2.71. Throughout the range (\ref{eq:window}) it is at least 2 and less than $2\sqrt2$, so the smallest admissible integer is $N=3$. The model agrees: three samples per pitch recover all five numbers by (\ref{eq:invert}), and two do not.

The general condition is sufficient, and knowledge of the pattern can relax it. If you know the pitch, a grid of spacing $2p/3$ = 187 nm visits the positions $0$, $2p/3$ and $4p/3$ along each axis. The last is equivalent to $p/3$, so this coarser grid yields the same nine readings in another order. Without such knowledge, the guarantee for your layer is (\ref{eq:nyquist}): noise-free samples over the whole plane, less than 103.3 nm apart in both $x$ and $y$, determine the aerial image of any arrangement of holes under any source.

With best wishes